# Optimum spacing of periodic channel cracks in a shear-lag film: test program

```python
"""
Periodic cracks in a stretched film on a shear-lag foundation.

Result under test: the energy per film length is least at the spacing L with
    tanh(s) - s/cosh(s)^2 = g,   s = L/(2 ell),   g = Gamma/G0,
and for g << 1 this becomes L = 2 ell (3 Gamma/(2 G0))^(1/3).

Symbols: h film thickness, E' plane-strain modulus, sigma0 initial stress,
eps0 = sigma0/E', k = mu/t foundation stiffness (layer shear modulus mu,
layer thickness t), ell = sqrt(E' h/k), G0 = sigma0^2 ell/E' release of an
isolated crack per crack area, Gamma toughness per crack area.
The independent side is a finite-element minimisation of the elastic energy.
"""
import numpy as np
from scipy.linalg import solveh_banded, expm
from scipy.optimize import brentq, minimize_scalar


def relax_segment(L, stretch=1.0, k=1.0, eps0=1.0, n=400):
    """Minimise the elastic energy of a segment with free ends.
    stretch = E' h.  Returns energy, edge displacement, central strain."""
    d = L / (2 * n)
    diag = np.full(n, 2 * stretch / d + 4 * k * d / 6)
    diag[-1] /= 2
    off = np.full(n, -stretch / d + k * d / 6)
    off[0] = 0.0
    load = np.zeros(n)
    load[-1] = -stretch * eps0
    u = np.concatenate(([0.0], solveh_banded(np.array([off, diag]), load)))
    strain = eps0 + np.diff(u) / d
    square = (u[:-1]**2 + u[:-1] * u[1:] + u[1:]**2) / 3
    energy = d * np.sum(stretch * strain**2 + k * square)
    return energy, u[-1], strain[0]


def stored(s):
    """Numerical segment energy in units of G0 h, for ell = 1, L = 2 s."""
    return relax_segment(2 * s)[0]


def numerical_optimum(g):
    """Direct minimisation of total energy over uncracked energy."""
    res = minimize_scalar(lambda y: (g + stored(np.exp(y))) / np.exp(y),
                          bounds=(np.log(0.01), np.log(8.0)),
                          method="bounded", options={"xatol": 1e-9})
    return np.exp(res.x), res.fun


def marginal(s):
    return np.tanh(s) - s / np.cosh(s)**2


def full_optimum(g):
    return brentq(lambda s: marginal(s) - g, 1e-6, 30.0)


def law(g):
    return (1.5 * g)**(1 / 3)


# ---- release, optimum, small-toughness law and its first correction
for s in (0.2, 1.0, 3.0):
    assert abs((s - stored(s)) / np.tanh(s) - 1) < 1e-4
table = []
for g in (0.5, 0.1, 1e-2, 1e-3, 1e-4):
    s_num, w_num = numerical_optimum(g)
    assert abs(s_num / full_optimum(g) - 1) < 2e-4
    s0 = law(g)
    if g <= 1e-2:
        assert abs(s_num / s0 - 1 - 4 * s0**2 / 15) < 0.2 * s0**4 + 1e-4
        assert abs(w_num / s0**2 - 1) < 0.2 * s0**2 + 1e-4
    table.append((g, s_num, s0, s_num / s0))

# ---- threshold: cracking pays only for toughness below G0
scan = np.linspace(0.1, 20.0, 100)
energies = np.array([stored(s) for s in scan])
assert np.all((1.05 + energies) / scan > 1)
assert np.any((0.95 + energies) / scan < 1)

# ---- one more crack, all others rearranged, releases Gamma at the optimum
g = 0.05
s_opt = numerical_optimum(g)[0]
total = 200 * s_opt


def array_release(count):
    return total - count * stored(total / count)


slope = (array_release(201) - array_release(199)) / 2
assert abs(slope / g - 1) < 1e-3
# unequal spacing stores more energy at the same number of cracks
for shift in (0.1, 0.3, 0.6):
    uneven = stored(s_opt * (1 + shift)) + stored(s_opt * (1 - shift))
    assert uneven > 2 * stored(s_opt)


# ---- halving of segments stops at s = (4 g)^(1/3) for small g
def halving_limit(g):
    return brentq(lambda s: 2 * np.tanh(s / 2) - np.tanh(s) - g, 1e-6, 3.0)


g = 1e-4
s_half = brentq(lambda s: stored(s) - 2 * stored(s / 2) - g, 0.02, 0.5)
assert abs(s_half / (4 * g)**(1 / 3) - 1) < 3e-3
assert abs(s_half / halving_limit(g) - 1) < 1e-3

# ---- worked example, SI units inside, rough typical values
h, t = 100e-9, 1e-6
E_film, sigma0, mu, Gamma = 200e9, 500e6, 1e6, 5.0
k, eps0 = mu / t, sigma0 / E_film
ell = np.sqrt(E_film * h / k)
G0 = sigma0**2 * ell / E_film
g = Gamma / G0
s_law, s_full = law(g), full_optimum(g)
L_law, L_full = 2 * ell * s_law, 2 * ell * s_full
uncracked = sigma0**2 * h / (2 * E_film)
energy, edge, centre = relax_segment(L_full, E_film * h, k, eps0)
release = (uncracked * L_full - energy) / h
opening = 2 * eps0 * ell * np.tanh(s_full)
mid_stress = sigma0 * (1 - 1 / np.cosh(s_full))
assert abs(release / (G0 * np.tanh(s_full)) - 1) < 1e-4
assert abs(-2 * edge / opening - 1) < 1e-4
assert abs(E_film * centre / mid_stress - 1) < 1e-3
w_full = 1 + (g - np.tanh(s_full)) / s_full
assert abs((Gamma * h + energy) / (uncracked * L_full) / w_full - 1) < 1e-3

# debonding shortens the bonded part; the debonded strip is stress-free
# (rate for peels much longer than t; a short peel releases far more)
debond = uncracked * np.tanh(s_full)**2
dL = 1e-3 * L_full
e_plus = relax_segment(L_full + dL, E_film * h, k, eps0)[0]
e_minus = relax_segment(L_full - dL, E_film * h, k, eps0)[0]
assert abs((e_plus - e_minus) / (2 * dL) / debond - 1) < 1e-3

L_stop = 2 * ell * halving_limit(g)
assert L_stop / 2 < L_full < L_stop


# ---- neglected two-dimensional strain of an incompressible layer
def layer_stiffness(q, lift):
    """Shear traction per surface displacement, in units mu/t, at wavenumber
    q (units 1/t); lift = normal stiffness of the film in units mu/t."""
    A = np.array([[0, q, 1, 0], [-q, 0, 0, 0],
                  [4 * q * q, 0, 0, q], [0, 0, -q, 0]], float)
    top = expm(A)[:, 2:]
    conditions = np.array([top[0], top[3] + lift * top[1]])
    return top[2] @ np.linalg.solve(conditions, [1.0, 0.0])


assert abs(layer_stiffness(0.01, 0.0) - 1) < 1e-3    # simple shear
assert abs(layer_stiffness(0.01, 1e12) - 4) < 1e-2   # no lifting allowed
assert abs(layer_stiffness(8.0, 0.0) / 16 - 1) < 1e-2  # deep-layer limit

# mode sum for the crack opening agrees with the relaxed segment
n_modes = np.arange(1, 200001)
q_modes = 2 * np.pi * n_modes / L_full
mode_sum = 1 + 2 * np.sum(1 / (1 + (ell * q_modes)**2))
assert abs(eps0 * L_full / mode_sum / (-2 * edge) - 1) < 1e-4

q_grid = np.geomspace(0.01, 8.0, 150)
bending = E_film * h**3 / 12


def layer_optimum(film_resists):
    q_si = q_grid / t
    lift = (bending * q_si**4 + sigma0 * h * q_si**2) * t / mu
    lift = lift if film_resists else 0 * lift
    values = np.array([layer_stiffness(a, b) for a, b in zip(q_grid, lift)])

    def energy_density(L):
        q = 2 * np.pi * np.arange(1, int(10 * L / (2 * np.pi * h))) / L
        K = np.interp(np.log(q * t), np.log(q_grid), values)
        K = np.where(q * t > 8.0, 2 * q * t, K)
        # chosen cutoff length h: without a cutoff the mode sum diverges
        # logarithmically, and shorter cutoffs give larger shifts
        K = 1 + (K - 1) * np.exp(-q * h)
        x = (ell * q)**2
        s = L / (2 * ell)
        S = s / np.tanh(s) + 2 * np.sum(K / (K + x) - 1 / (1 + x))
        return (Gamma / L - sigma0 * eps0 / (2 * S)) / (sigma0 * eps0)

    res = minimize_scalar(energy_density, method="bounded",
                          bounds=(0.4 * L_full, 2 * L_full),
                          options={"xatol": 1e-9})
    return res.x


L_free, L_stiff = layer_optimum(False), layer_optimum(True)
assert abs(L_free / L_full - 1) < 0.15
assert abs(L_stiff / L_full - 1) < 0.15

print("Optimum half-spacing s = L/(2 ell), dimensionless")
for g_i, s_i, s0_i, ratio in table:
    print(f"g = {g_i:7.4f}: energy minimum {s_i:.5f}, "
          f"law {s0_i:.5f}, ratio {ratio:.5f}")
print("Example inputs (rough typical values)")
print(f"film thickness h = {h*1e9:.0f} nm")
print(f"film plane-strain modulus E' = {E_film/1e9:.0f} GPa")
print(f"initial film stress sigma0 = {sigma0/1e6:.0f} MPa")
print(f"layer thickness t = {t*1e6:.1f} um")
print(f"layer shear modulus mu = {mu/1e6:.1f} MPa")
print(f"toughness Gamma = {Gamma:.1f} J/m2")
print("Example results")
print(f"initial strain eps0 = {eps0:.5f}")
print(f"foundation stiffness k = {k/1e12:.3f} MPa/um")
print(f"shear-lag length ell = {ell*1e6:.2f} um")
print(f"isolated-crack release G0 = {G0:.2f} J/m2")
print(f"g = Gamma/G0 = {g:.5f}")
print(f"s from law = {s_law:.4f}, from full condition = {s_full:.4f}")
print(f"spacing from law = {L_law*1e6:.2f} um = {L_law*1e3:.4f} mm")
print(f"spacing from full condition = {L_full*1e6:.2f} um")
print(f"law with first correction = "
      f"{L_law*(1+4*s_law**2/15)*1e6:.2f} um")
print(f"release per existing crack at optimum = {release:.2f} J/m2")
print(f"total energy / uncracked energy = {w_full:.4f}")
print(f"crack part = {g/s_full:.4f}, "
      f"elastic part = {1-np.tanh(s_full)/s_full:.4f}")
print(f"largest remaining film stress = {mid_stress/1e6:.2f} MPa")
print(f"crack opening = {opening*1e9:.1f} nm")
print(f"thickness-averaged layer shear strain at crack edge = {opening/(2*t):.4f}")
print("Neglected effects")
print(f"L/h = {L_full/h:.0f}, L/t = {L_full/t:.1f}")
print(f"halving stops below L = {L_stop*1e6:.2f} um")
print(f"smallest spacing after halving = {L_stop/2*1e6:.2f} um")
print(f"debond release rate for peels much longer than t = {debond*1e3:.3f} mJ/m2")
print(f"uncracked film energy per area = {uncracked*1e3:.2f} mJ/m2")
print(f"2D layer with cutoff length h, film free to lift: L = {L_free*1e6:.2f} um, "
      f"shift {100*(L_free/L_full-1):.1f} %")
print(f"2D layer with cutoff length h, film resists lifting: L = {L_stiff*1e6:.2f} um, "
      f"shift {100*(L_stiff/L_full-1):.1f} %")
print("tests ok")
```

Running it gives:

```
Optimum half-spacing s = L/(2 ell), dimensionless
g =  0.5000: energy minimum 1.25376, law 0.90856, ratio 1.37994
g =  0.1000: energy minimum 0.57748, law 0.53133, ratio 1.08685
g =  0.0100: energy minimum 0.25074, law 0.24662, ratio 1.01669
g =  0.0010: energy minimum 0.11487, law 0.11447, ratio 1.00352
g =  0.0001: energy minimum 0.05317, law 0.05313, ratio 1.00075
Example inputs (rough typical values)
film thickness h = 100 nm
film plane-strain modulus E' = 200 GPa
initial film stress sigma0 = 500 MPa
layer thickness t = 1.0 um
layer shear modulus mu = 1.0 MPa
toughness Gamma = 5.0 J/m2
Example results
initial strain eps0 = 0.00250
foundation stiffness k = 1.000 MPa/um
shear-lag length ell = 141.42 um
isolated-crack release G0 = 176.78 J/m2
g = Gamma/G0 = 0.02828
s from law = 0.3488, from full condition = 0.3608
spacing from law = 98.65 um = 0.0986 mm
spacing from full condition = 102.04 um
law with first correction = 101.85 um
release per existing crack at optimum = 61.15 J/m2
total energy / uncracked energy = 0.1196
crack part = 0.0784, elastic part = 0.0412
largest remaining film stress = 30.86 MPa
crack opening = 244.6 nm
thickness-averaged layer shear strain at crack edge = 0.1223
Neglected effects
L/h = 1020, L/t = 102.0
halving stops below L = 142.45 um
smallest spacing after halving = 71.23 um
debond release rate for peels much longer than t = 7.477 mJ/m2
uncracked film energy per area = 62.50 mJ/m2
2D layer with cutoff length h, film free to lift: L = 99.38 um, shift -2.6 %
2D layer with cutoff length h, film resists lifting: L = 98.32 um, shift -3.6 %
tests ok
```
